\section*{Where fourfold boron stops increasing in a soda borosilicate glass}

\section*{Problem}

A sodium borosilicate glass is made from Na$_2$O, B$_2$O$_3$ and SiO$_2$. Its composition is given by two molar ratios,
\[
R=\frac{\text{Na}_2\text{O}}{\text{B}_2\text{O}_3},\qquad
K=\frac{\text{SiO}_2}{\text{B}_2\text{O}_3}.
\]
Let $N_4$ be the fraction of boron atoms bonded to four oxygens; the other boron atoms are bonded to three. Show that in the Yun--Dell--Bray model with $K=2$, $N_4$ stops increasing when $R$ reaches $0.625$. Find also what the next portion of soda does, and whether $N_4$ can rise again at higher $R$.

The model describes the glass as a mixture of structural groups and prescribes the order in which soda forms them.

\begin{enumerate}
\item Soda first turns threefold boron into fourfold boron, for as long as the available groups allow. It does not make non-bridging oxygen (NBO), an oxygen bonded to one network atom only, before that.
\item Fourfold boron occurs in two kinds of group. In diborate, Na$_2$B$_4$O$_7$, half of the boron is fourfold. In the model's reedmergnerite group, NaBSi$_4$O$_{10}$, all of it is fourfold, and each boron requires four silicon atoms. (The mineral of that name is NaBSi$_3$O$_8$, with three silicon atoms per boron; the model's group has four.) Diborate forms first. (Tetraborate groups, which can precede diborate at low soda, are left out here. Only a quarter of their boron is fourfold, so they do not change the stop.)
\item When no more fourfold boron can be made, soda puts NBO on the silicon of the reedmergnerite groups, up to $3/8$ NBO per silicon.
\item Further soda destroys diborate and loaded reedmergnerite groups in equal proportion. The products are pyroborate, Na$_4$B$_2$O$_5$, and metasilicate, Na$_2$SiO$_3$, neither of which contains fourfold boron.
\end{enumerate}

These rules, including the number $3/8$, are inputs of the model and are not derived here. They apply to $K\le 8$; the origin of this limit appears in the solution. All amounts below are in moles per mole of B$_2$O$_3$, so that there are always 2 moles of boron, $2R$ of sodium and $K$ of silicon.

\section*{Hints}

\textbf{Hint 1.} Assign half of each bridging oxygen to each of the two atoms it joins. What charge does a BO$_4$ unit then carry, and how many sodium ions does it need?

\textbf{Hint 2.} Find the value of $R$ at which all boron is in diborate groups.

\textbf{Hint 3.} Write a balanced reaction that turns one diborate group, with added Na$_2$O and SiO$_2$, into reedmergnerite groups only. Count the silica needed by \emph{all} the boron in the product, not just by the boron that changes coordination.

\textbf{Hint 4.} Ask which reactant runs out first.

\textbf{Hint 5.} To exclude a later rise, find an upper bound on $N_4$ that does not contain $R$.

\section*{Solution}

\subsection*{1. One sodium for each fourfold boron}

Use formal charges: B$^{3+}$, Si$^{4+}$, O$^{2-}$, Na$^{+}$. A bridging oxygen is shared by two network atoms and contributes $-1$ to each. The units with bridging oxygens only therefore carry the charges
\begin{align*}
\text{BO}_3:&\quad 3-3=0,\\
\text{BO}_4:&\quad 3-4=-1,\\
\text{SiO}_4:&\quad 4-4=0.
\end{align*}
A non-bridging oxygen belongs wholly to one unit and contributes $-2$ instead of $-1$, so each NBO adds one more negative charge. Sodium balances the total. With $2R$ sodium ions, $2N_4$ fourfold borons and $n_{\rm NBO}$ non-bridging oxygens,
\begin{equation}
2R=2N_4+n_{\rm NBO}.
\label{charge}
\end{equation}
Two conclusions follow. Since $n_{\rm NBO}\ge 0$, we have $N_4\le R$ at every composition. And as long as there is no NBO, $N_4=R$: each sodium ion produces one fourfold boron.

\subsection*{2. The diborate stage}

Starting from pure B$_2$O$_3$ and SiO$_2$, soda first forms diborate:
\[
\text{Na}_2\text{O}+2\,\text{B}_2\text{O}_3\;\rightarrow\;\text{Na}_2\text{B}_4\text{O}_7 .
\]
An amount $R$ of soda gives an amount $R$ of diborate and uses $2R$ of B$_2$O$_3$. Only 1 mole of B$_2$O$_3$ is present, so this stage ends when $2R=1$, that is, at $R=1/2$. Each diborate group holds two fourfold borons, hence
\[
N_4=\frac{2R}{2}=R ,
\]
in agreement with equation (\ref{charge}). At the end of the stage $N_4=1/2$, there is $1/2$ mole of diborate, and the silica has not yet reacted.

\subsection*{3. The stage that needs silica}

Half of the boron in diborate is still threefold. According to rule 2, it can become fourfold only in a reedmergnerite group. One diborate group has four boron atoms and therefore gives four such groups, which contain four sodium and sixteen silicon atoms. Two of the sodium atoms are already in the diborate, and one added Na$_2$O supplies the other two:
\begin{equation}
\text{Na}_2\text{B}_4\text{O}_7+\text{Na}_2\text{O}+16\,\text{SiO}_2
\;\rightarrow\;4\,\text{NaBSi}_4\text{O}_{10}.
\label{reaction}
\end{equation}
The oxygen count is $7+1+32=40$ on the left and $4\times10=40$ on the right.

The coefficient 16 decides the result. Only two boron atoms change from threefold to fourfold, but the two that were fourfold already also leave the diborate group and need silicon neighbours. If only the newly converted borons needed silicon, the coefficient would be 8.

Let $y=R-\tfrac12$ be the soda added after the diborate stage. Reaction (\ref{reaction}) then leaves
\begin{align}
\text{diborate:}&\quad \tfrac12-y, \label{dib}\\
\text{reedmergnerite:}&\quad 4y, \label{reed}\\
\text{free silica:}&\quad K-16y. \label{sil}
\end{align}
Counting two fourfold borons per diborate and one per reedmergnerite group gives
\[
N_4=\frac{2\left(\tfrac12-y\right)+4y}{2}=\frac{1+2y}{2}=\frac12+y=R .
\]
The slope of $N_4$ against $R$ is still one, as it must be without NBO. What has changed is that every further step consumes silica.

\subsection*{4. Which reactant runs out}

None of the amounts (\ref{dib})--(\ref{sil}) may become negative. Silica is used up at $y=K/16$ and diborate at $y=1/2$. Silica runs out first, or at the same moment, if $K/16\le 1/2$, which is the condition $K\le 8$. The rise then ends at
\begin{equation}
R_{\max}=\frac12+\frac{K}{16},\qquad N_{4,\max}=\frac12+\frac{K}{16}.
\label{rmax}
\end{equation}
For $K=2$,
\[
R_{\max}=0.5+\frac{2}{16}=0.5+0.125=0.625 .
\]

The amounts at this point are $0.5-0.125=0.375$ of diborate, $4\times0.125=0.5$ of reedmergnerite and $2-16\times0.125=0$ of free silica. They satisfy the three oxide balances:
\begin{align*}
\text{Na}_2\text{O}:&\quad 0.375\times1+0.5\times\tfrac12=0.625,\\
\text{B}_2\text{O}_3:&\quad 0.375\times2+0.5\times\tfrac12=1,\\
\text{SiO}_2:&\quad 0.5\times4=2 .
\end{align*}
Threefold boron has not run out: $2\times0.375=0.75$ of the 2 moles of boron, a fraction $0.375$, is still threefold. It sits in diborate groups and cannot be converted for lack of silica.

This cause can be examined by changing the silicon demand while holding $K=2$. If each reedmergnerite-type boron needed $s$ silicon atoms, the coefficient in reaction (\ref{reaction}) would be $4s$, and the rise would end at $R=\tfrac12+K/(4s)$. For $s=3$ this is $0.5+2/12=0.667$. A numerical search over all mixtures of the correspondingly altered groups also places the stop at $0.6667$. A smaller demand for silicon thus moves the stop to higher soda.

\subsection*{5. No later rise}

So far we have followed one sequence of reactions. A bound on all mixtures of the model's groups shows that no amount of soda can take $N_4$ higher.

Let $r$ be the amount of boron in reedmergnerite groups, with or without NBO. The remaining boron, $2-r$, is in diborate, where half of it is fourfold, or in groups without fourfold boron. Hence
\begin{equation}
N_4\le\frac{1}{2}\left[r+\frac{2-r}{2}\right]
=\frac12\left[1+\frac r2\right]=\frac12+\frac r4 .
\label{bound1}
\end{equation}
Each of these $r$ borons holds four silicon atoms, so $4r\le K$. Inserting $r\le K/4$ gives
\begin{equation}
N_4\le\frac12+\frac{K}{16}.
\label{bound2}
\end{equation}
The soda content does not appear. For $K=2$, no mixture of these groups has $N_4$ above $0.625$. Since also $N_4\le R$, this value cannot be reached with less soda than $R=0.625$. The glass of section 4 reaches it there, so $R=0.625$ is the first point of the maximum.

The bound and the rules do different work. The bound limits $N_4$ for any mixture of the groups, and only of these groups: for $K=2$, admitting NaBSi$_3$O$_8$ would raise it to $0.667$, and a group with one silicon per fourfold boron would raise it to $1$. Rule 1, the priority of fourfold boron over NBO, is what makes the glass follow $N_4=R$ up to the limit. If NBO formed earlier, equation (\ref{charge}) would put $N_4$ below $R$, and the limit would not be reached at $R=0.625$.

\subsection*{6. What the next soda does}

Beyond $R_{\max}$, rule 3 applies. Soda opens a bridge between two silicon atoms,
\[
\text{Si--O--Si}+\text{Na}_2\text{O}\;\rightarrow\;2\,\text{Si--O}^-\,\text{Na}^+ ,
\]
and leaves the boron unchanged. The slope of $N_4$ falls from one to zero. The silicon can take $\tfrac38K$ NBO, which needs $\tfrac38K$ sodium ions or $\tfrac{3}{16}K$ of Na$_2$O. The plateau therefore ends at
\[
R_{\rm p}=\frac12+\frac{K}{16}+\frac{3K}{16}=\frac12+\frac K4 ,
\]
which is $R_{\rm p}=1$ for $K=2$. On the plateau, equation (\ref{charge}) gives the number of NBO per silicon as
\[
\frac{n_{\rm NBO}}{K}=\frac{2(R-N_4)}{K}.
\]
At $R=0.75$ and $K=2$ this is $2(0.75-0.625)/2=0.125$; at $R=1$ it is $0.375$, the full load.

\subsection*{7. The decline}

Rule 4 applies for $R>R_{\rm p}$. Let $f$ be the fraction of the diborate and loaded reedmergnerite groups that survives. It is the same for both, so the glass is a mixture of a part $f$ with the composition at $R_{\rm p}$ and a part $1-f$ made of pyroborate and metasilicate. Pyroborate contains 2 Na$_2$O per B$_2$O$_3$ and metasilicate 1 Na$_2$O per SiO$_2$, so the second part has $R=2+K$. Because $R_{\rm p}=\tfrac12+\tfrac K4=\tfrac14(2+K)$, the soda balance reads
\[
R=f\,\frac{2+K}{4}+(1-f)(2+K)=(2+K)\left(1-\frac{3f}{4}\right),
\]
and therefore
\[
f=\frac43\left(1-\frac{R}{2+K}\right).
\]
Only the surviving part contains fourfold boron. Multiplying $f$ by $N_{4,\max}=(8+K)/16$ gives
\begin{equation}
N_4=\frac{8+K}{12}\left(1-\frac{R}{2+K}\right),\qquad R_{\rm p}\le R\le 2+K .
\label{decline}
\end{equation}
For $K=2$ and $R=2$ this is $\tfrac{10}{12}\times\tfrac12=0.417$. At $R=R_{\rm p}=1$ it is $\tfrac{10}{12}\times\tfrac34=0.625$, so the curve is continuous. The complete result for $K=2$ is
\[
N_4=
\begin{cases}
R, & 0\le R\le 0.625,\\
0.625, & 0.625\le R\le 1,\\
\tfrac56\left(1-\tfrac R4\right), & 1\le R\le 4.
\end{cases}
\]

A numerical search that knows only the compositions of the groups, and not the order of the reactions, gives for $K=2$ a largest $N_4$ of $0.625$. The least soda that permits it is $R=0.625$ and the most is $R=1$. This agrees with both ends of the plateau.

\subsection*{8. Limits of the formula}

For $K=0$ there is no silica, and equation (\ref{rmax}) puts the stop at the end of the diborate stage, $R=1/2$. The plateau then has zero width, since $R_{\rm p}=1/2$ as well. For $K=8$, silica and diborate run out together at $R=1$, and all boron is fourfold. Between these limits, each unit of $K$ moves the stop by $1/16$ in $R$.

\subsection*{9. The same point in a real melt}

The glass at the stop contains $0.625+1+2=3.625$ moles of oxide per mole of B$_2$O$_3$. Its soda content is $0.625/3.625=17.24$ mol\%, with 27.59 mol\% B$_2$O$_3$ and 55.17 mol\% SiO$_2$. By weight this is 17.0\% Na$_2$O, 30.5\% B$_2$O$_3$ and 52.6\% SiO$_2$. It is a composition for a laboratory melt, richer in boron and soda than the borosilicate glass of ordinary laboratory ware.

Two errors of composition can be sized. If 2\% of the soda evaporates and all the boron stays in the melt, a rough assumption, $R$ falls to $0.98\times0.625=0.6125$. This lies on the rising branch, so $N_4$ falls by the same amount, to $0.6125$. If the sodium leaves as NaBO$_2$ instead, it takes boron with it, and $N_4$ falls only to about $0.620$. The same relative loss from a melt with $R=0.75$ would leave it on the plateau. In the model $N_4$ is then unchanged if the loss is Na$_2$O; a loss as NaBO$_2$ raises $K$ to $2.03$ and $N_4$ to $0.627$. If the melt dissolves 0.5 mol of Al$_2$O$_3$ from its crucible per 100 mol of glass, also a rough assumption, and each Al$_2$O$_3$ binds one Na$_2$O before boron does, the stop moves up by $0.5/27.59=0.018$, to $R=0.643$. This assumes that aluminium takes no silica from the boron. If each aluminium held four silicon atoms, as boron does in the model's group, the shift would be only $0.009$ and the maximum of $N_4$ would fall to $0.616$.

With the rough energy of 30 kJ/mol used in Variation B, a larger effect than these two comes from relaxing the strict priority of fourfold boron over NBO. A glass keeps the disorder of the temperature at which its structure froze, and this rounds the corner. Variation B estimates that $N_4$ at $R=0.625$ is then about $0.58$, some 7\% below the model's value; other ways of counting the NBO places give $0.55$ to $0.59$. Separation into two phases and groups outside the model's list are not included in these estimates. The sharp stop is thus a property of the model; a measured curve should not be expected to show a corner.

\section*{Variation A: a melt rich in silica}

\textbf{Question.} Where does $N_4$ stop increasing for $K=12$?

\textbf{Solution.} Equation (\ref{rmax}) would give $N_4=0.5+12/16=1.25$, which is impossible for a fraction. Its condition $K\le8$ is violated. We extend rules 1 and 2 beyond their stated range, as an assumption, and return to the amounts (\ref{dib})--(\ref{sil}). Silica would last until $y=12/16=0.75$, but diborate is used up at $y=0.5$. The rise therefore ends at
\[
R=0.5+0.5=1,\qquad N_4=1 ,
\]
with $12-16\times0.5=4$ moles of silica left over. Here the stop is set by boron: none of it is threefold any longer. For any $K$, the rise ends at the smaller of $1$ and $\tfrac12+K/16$. The numerical search over mixtures also gives a largest $N_4$ of $1$, first reached at $R=1$, for $K=12$.

\section*{Variation B: the corner at finite temperature}

\textbf{Question.} For $K=2$, estimate $N_4$ at $R=0.625$ if sodium can exchange between fourfold boron and NBO until the structure freezes at $T=800$ K. Let fourfold boron be favoured by $E=30$ kJ per mole of sodium. Both values are rough.

\textbf{Solution.} Count everything per boron atom. The number of sodium ions is then $R$. Give them $c=0.625$ places at fourfold boron, the model's maximum, and $m=\tfrac{3}{16}K=0.375$ places at NBO, the model's full load. Of the sodium, $n=N_4$ is in places of the first kind and $x=R-n$ in places of the second. Assume ideal mixing within each kind. The most probable distribution maximizes the logarithm of the number of arrangements plus the energy term $nE/(R_{\rm g}T)$, where $R_{\rm g}$ is the gas constant. Moving sodium from the second kind to the first raises $n$ and lowers $x$ equally, so with Stirling's formula the condition for the maximum is
\[
\ln\frac{c-n}{n}-\ln\frac{m-x}{x}+\frac{E}{R_{\rm g}T}=0 ,
\]
or
\[
\frac{n\,(m-x)}{(c-n)\,x}=w,\qquad w=e^{E/(R_{\rm g}T)} .
\]
At the corner $R=c$, so that $c-n=x$ and $n=c-x$. Then
\[
(c-x)(m-x)=w\,x^2
\;\Longrightarrow\;
(w-1)\,x^2+(c+m)\,x-cm=0 .
\]
Here $E/(R_{\rm g}T)\approx4.51$ and $w\approx91$, while $c+m=1$ and $cm=0.234$. The positive root is
\[
x=\frac{-1+\sqrt{1+4\times90\times0.234}}{2\times90}\approx0.046 ,
\]
and $N_4=0.625-0.046\approx0.579$.

For large $w$ the root tends to $x\approx\sqrt{cm/w}$, which is proportional to $e^{-E/(2R_{\rm g}T)}$. It vanishes as $T\to0$, and the sharp corner returns. At 800 K the estimate depends visibly on the energy: $N_4$ at the corner is $0.54$ for 20 kJ/mol and $0.60$ for 40 kJ/mol. It depends also on the number of NBO places. At 30 kJ/mol, tying them to the reedmergnerite that survives, $m=3(n-\tfrac12)$, gives $0.59$, and one place on every silicon, $m=1$, gives $0.55$. With $m=0.375$, freezing at 700 or 900 K gives $0.59$ or $0.57$.

With $E=30$ kJ/mol, $N_4$ continues to rise beyond the corner, from $0.579$ at $R=0.625$ to $0.613$ at $R=0.75$ and $0.623$ at $R=0.9$. The approach to $0.625$ is partly built in: there are $c+m=1$ places per boron, so at $R=1$ all of them are full whatever the temperature. The estimate cannot be used beyond that point, and it says nothing about whether disorder would change the number of places itself.

The values for other compositions are listed in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
K = SiO2/B2O3: 2.000 (mol/mol)
R where N4 stops increasing: 0.6250 (mol/mol)
largest N4: 0.6250 (fraction of boron)
R where plateau ends: 1.0000 (mol/mol)
soda added after diborate stage: 0.1250 mol per mol B2O3
diborate Na2B4O7 at the stop: 0.3750 mol per mol B2O3
reedmergnerite NaBSi4O10: 0.5000 mol per mol B2O3
silica left over: 0.0000 mol per mol B2O3
Na2O at the stop: 17.24 mol%, 16.95 wt%
B2O3 at the stop: 27.59 mol%, 30.46 wt%
SiO2 at the stop: 55.17 mol%, 52.58 wt%
model curve, K = 2:
  R = 0.250: N4 = 0.2500, NBO per Si = 0.0000
  R = 0.500: N4 = 0.5000, NBO per Si = 0.0000
  R = 0.625: N4 = 0.6250, NBO per Si = 0.0000
  R = 0.750: N4 = 0.6250, NBO per Si = 0.1250
  R = 1.000: N4 = 0.6250, NBO per Si = 0.3750
  R = 2.000: N4 = 0.4167
  R = 3.000: N4 = 0.2083
stop if 3 Si per B were enough: R = 0.6667 (mol/mol)
K = 12: largest N4 = 1.0000, reached at R = 1.0000
thermal estimate: energy 30 kJ/mol, temperature 800 K
  R = 0.500: thermal N4 = 0.4861
  R = 0.625: thermal N4 = 0.5792
  R = 0.750: thermal N4 = 0.6133
  R = 0.900: thermal N4 = 0.6226
  R = 0.625, energy 20 kJ/mol: thermal N4 = 0.5376
  R = 0.625, energy 40 kJ/mol: thermal N4 = 0.6022
soda loss assumed: 2.0 % of Na2O
  N4 after this loss: 0.6125
alumina pick-up assumed: 0.50 mol per 100 mol glass
  upward shift of the stop in R: 0.0181 (mol/mol)
  shifted stop: R = 0.6431 (mol/mol)
\end{verbatim}
